# Two-dimensional electrostatics of an anisotropic film and its isotropic image: a program that tests the result

```python
"""Result under test: two-dimensional electrostatics in a film with principal
permittivities eps_x (in plane) and eps_z (normal) equals that of an isotropic
film with eps_g = sqrt(eps_x*eps_z) and thickness h*sqrt(eps_x/eps_z), when
charge per length is kept and all interfaces are flat and normal to z.
Gaussian units: capacitance per length C is a pure number; lengths in um.
Geometry: strips of width WIDTH and gap GAP at alternating potentials +-V/2 on
top of film / oxide / silicon, air above. x = 0 is a gap centre; z points down.
C is the capacitance per gap: half the charge of one strip divided by V.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve
from scipy.special import ellipk, jv

GAP, WIDTH, FILM, OXIDE = 5.0, 10.0, 0.6, 4.7
PITCH = GAP + WIDTH
EPS_X, EPS_Z = 28.0, 44.0          # rough clamped values, lithium niobate
FREE_X, FREE_Z = 30.0, 85.0        # rough stress-free values
EPS_OX, EPS_SI = 3.9, 11.7         # rough values
VOLT, METAL, RIB = 5.0, 0.5, 1.5   # V, um, um
FREQ, RESISTIVITY = 40e9, 100.0    # Hz, ohm m (high-resistivity silicon)
TO_PF_CM = 4 * np.pi * const.epsilon_0 * 1e10


def line_matrices(nodes, weight):
    """Weighted 1D stiffness and mass matrices of linear elements."""
    step = np.diff(nodes)
    a, b = weight / step, weight * step
    stiff = diags([-a, np.r_[a, 0] + np.r_[0, a], -a], [-1, 0, 1])
    mass = diags([b / 6, (np.r_[b, 0] + np.r_[0, b]) / 3, b / 6], [-1, 0, 1])
    return stiff, mass


def solve_anisotropic(layers, n, metal=0.0, etched=False):
    """Direct solution in real coordinates for V = 1.
    layers: (eps_x, eps_z) of film, oxide and substrate."""
    s = np.arange(1, n + 1) / n
    x = np.r_[0.5 * GAP * (1 - s**3), 0.5 * GAP,
              0.5 * GAP + 0.5 * WIDTH * s**3, 0.5 * RIB]
    z = np.r_[-METAL * s**3, -METAL - 50 * s**3, 0.0, FILM * s**3,
              FILM + OXIDE * s**1.5, FILM + OXIDE + 50 * s**2, 0.5 * FILM]
    x, z = np.unique(x), np.unique(z)
    xm, zm = (x[1:] + x[:-1]) / 2, (z[1:] + z[:-1]) / 2
    table = np.array([(1.0, 1.0)] + list(layers))
    eps = table[np.searchsorted([0.0, FILM, FILM + OXIDE], zm)]
    kx, mx = line_matrices(x, np.ones_like(xm))
    matrix = (kron(line_matrices(z, eps[:, 0])[1], kx)
              + kron(line_matrices(z, eps[:, 1])[0], mx))
    if etched:   # upper half of the film replaced by air beside the rib
        in_x = ((xm > RIB / 2) & (xm < GAP / 2)).astype(float)
        in_z = ((zm > 0) & (zm < FILM / 2)).astype(float)
        kx, mx = line_matrices(x, in_x)
        matrix = (matrix
                  + kron(line_matrices(z, in_z * (1 - eps[:, 0]))[1], kx)
                  + kron(line_matrices(z, in_z * (1 - eps[:, 1]))[0], mx))
    matrix = matrix.tocsr()
    xx, zz = np.meshgrid(x, z)
    strip = ((xx >= GAP / 2 - 1e-12) & (zz <= 1e-12)
             & (zz >= -metal - 1e-12)).ravel()
    free = np.flatnonzero(~(strip | (xx.ravel() == 0)))
    u = np.where(strip, 0.5, 0.0)
    rhs = -(matrix @ u)[free]
    u[free] = spsolve(matrix[free][:, free].tocsc(), rhs,
                      permc_spec="MMD_AT_PLUS_A")
    cap = u @ (matrix @ u) / (2 * np.pi)   # from the field energy
    return cap, x, z, u.reshape(len(z), len(x))


def solve_isotropic(eps, thick, depth=0.5, below=(EPS_OX, EPS_SI), basis=12):
    """Strip-charge solution for an isotropic film, V = 1. Returns C, |E_x| at
    the gap centre and E_z under the strip centre, at depth*thick."""
    n = np.arange(1, 40000, 2)
    k = n * np.pi / PITCH
    r_ox = (below[0] - below[1]) / (below[0] + below[1])
    e_ox = r_ox * np.exp(-2 * k * OXIDE)
    y_below = below[0] * (1 - e_ox) / (1 + e_ox)
    refl = (eps - y_below) / (eps + y_below)
    echo = refl * np.exp(-2 * k * thick)
    admit = eps * (1 - echo) / (1 + echo)
    m = np.arange(basis)
    shape = (np.pi * WIDTH / 2 * (-1.0)**m
             * jv(2 * m[None, :], k[:, None] * WIDTH / 2))
    weight = 8 * np.pi / (PITCH * k * (1 + admit))
    target = np.zeros(basis)
    target[0] = np.pi * WIDTH / 4
    coef = np.linalg.solve(shape.T @ (weight[:, None] * shape), target)
    cap = np.pi * WIDTH / 2 * coef[0] / 2   # from the strip charge
    sign = (-1.0)**((n - 1) // 2)
    amp = sign * weight * (shape @ coef)
    down = np.exp(-k * depth * thick)
    up = refl * np.exp(-k * (2 - depth) * thick)
    e_x = np.sum(amp * k * (down + up) / (1 + echo))
    e_z = np.sum(amp * sign * k * (down - up) / (1 + echo))
    return cap, e_x, e_z


def extrapolated(layers):
    coarse = solve_anisotropic(layers, 24)[0]
    fine = solve_anisotropic(layers, 48)
    return (4 * fine[0] - coarse) / 3, coarse, fine


# Stratified film: the operator identity for a depth-dependent tensor.
X, Z, T = sp.symbols("x z t", positive=True)
stretch, new_z = 1 + Z, Z + Z**2 / 2
mean_eps = 2 + sp.sin(T)
trial = sp.sin(2 * X) * sp.exp(T) + X * T**2
phi = trial.subs(T, new_z)
ex_z = stretch * mean_eps.subs(T, new_z)
ez_z = mean_eps.subs(T, new_z) / stretch
real_side = sp.diff(ex_z * sp.diff(phi, X), X) \
    + sp.diff(ez_z * sp.diff(phi, Z), Z)
iso_side = sp.diff(mean_eps * sp.diff(trial, X), X) \
    + sp.diff(mean_eps * sp.diff(trial, T), T)
gap_expr = real_side - stretch * iso_side.subs(T, new_z)
for px, pz in ((0.3, 0.7), (1.1, 0.2), (0.8, 1.3)):
    assert abs(float(gap_expr.subs({X: px, Z: pz}).evalf())) < 1e-9

# Line charge of unit strength: zero divergence away from it, flux 4 pi.
eps_g = np.sqrt(EPS_X * EPS_Z)
scale = np.sqrt(EPS_X / EPS_Z)
ax, az = sp.Integer(int(EPS_X)), sp.Integer(int(EPS_Z))
line_phi = -sp.log(X**2 + ax / az * Z**2) / sp.sqrt(ax * az)
d_x, d_z = -ax * sp.diff(line_phi, X), -az * sp.diff(line_phi, Z)
assert sp.simplify(sp.diff(d_x, X) + sp.diff(d_z, Z)) == 0
fx, fz = sp.lambdify((X, Z), d_x), sp.lambdify((X, Z), d_z)
flux = quad(lambda a: fx(np.cos(a), np.sin(a)) * np.cos(a)
            + fz(np.cos(a), np.sin(a)) * np.sin(a), 0, 2 * np.pi)[0]
assert abs(flux / (4 * np.pi) - 1) < 1e-9

# Thick crystal: direct anisotropic solution against the elliptic formula.
crystal = (EPS_X, EPS_Z)
modulus2 = np.sin(np.pi * GAP / (2 * PITCH))**2
c_thick = (1 + eps_g) / (4 * np.pi) * ellipk(1 - modulus2) \
    / (2 * ellipk(modulus2))
c_thick_direct = extrapolated([crystal] * 3)[0]
c_thick_strip = solve_isotropic(eps_g, FILM, below=(eps_g, eps_g))[0]
assert abs(c_thick_direct / c_thick - 1) < 1e-3
assert abs(c_thick_strip / c_thick - 1) < 1e-4

# Film stack: direct anisotropic solution against the isotropic image.
under = [(EPS_OX, EPS_OX), (EPS_SI, EPS_SI)]
c_direct, c_coarse, (c_fine, xs, zs, pot) = extrapolated([crystal] + under)
c_map, ex_map, _ = solve_isotropic(eps_g, scale * FILM)
c_map16 = solve_isotropic(eps_g, scale * FILM, basis=16)[0]
assert abs(c_direct / c_map - 1) < 1e-3
assert abs(c_map16 / c_map - 1) < 1e-4
p1, p2 = (np.interp(FILM / 2, zs, pot[:, j]) for j in (1, 2))
x1, x2 = xs[1], xs[2]
ex_direct = (x2**2 * p1 / x1 - x1**2 * p2 / x2) / (x2**2 - x1**2)
assert abs(ex_direct / ex_map - 1) < 5e-3
row = np.searchsorted(zs, FILM / 2)
ez_direct = -(pot[row, -1] - pot[row - 1, -1]) / (zs[row] - zs[row - 1])
z_mid = (zs[row] + zs[row - 1]) / 2
ez_image = solve_isotropic(eps_g, scale * FILM, depth=z_mid / FILM)[2]
assert abs(ez_direct / (scale * ez_image) - 1) < 1e-2

# Strong anisotropy: the right map holds, tempting replacements fail.
SX, SZ = 1000.0, 50.0
s_g, s_h = np.sqrt(SX * SZ), FILM * np.sqrt(SX / SZ)
strong = extrapolated([(SX, SZ)] + under)[0]
strong_map = solve_isotropic(s_g, s_h)[0]
strong_arith = solve_isotropic((SX + SZ) / 2, s_h)[0]
strong_unscaled = solve_isotropic(s_g, FILM)[0]
assert abs(strong / strong_map - 1) < 2e-3
assert abs(strong_arith / strong - 1) > 0.1
assert abs(strong_unscaled / strong - 1) > 0.1

# Other replacements and neglected effects for the example.
c_arith = solve_isotropic((EPS_X + EPS_Z) / 2, scale * FILM)[0]
c_unscaled = solve_isotropic(eps_g, FILM)[0]
c_inplane = solve_isotropic(EPS_X, FILM)[0]
c_metal = solve_anisotropic([crystal] + under, 48, metal=METAL)[0]
c_rib = solve_anisotropic([crystal] + under, 48, etched=True)[0]
c_free = solve_isotropic(np.sqrt(FREE_X * FREE_Z),
                         FILM * np.sqrt(FREE_X / FREE_Z))[0]
c_cond = solve_isotropic(eps_g, scale * FILM, below=(EPS_OX, 1e9))[0]
f_relax = 1 / (2 * np.pi * RESISTIVITY * const.epsilon_0 * EPS_SI)
quasi = (2 * np.pi * FREQ * np.sqrt(EPS_Z) * PITCH * 1e-6 / const.c)**2
surface = pot[np.searchsorted(zs, 0.0)]
edge = (0.5 - np.interp(GAP / 2 - 0.1, xs, surface)) / 0.1


def percent(new, old):
    return f"{100 * (new / old - 1):+.2f} %"


print(f"film eps_x, eps_z (rough, clamped): {EPS_X:.0f}, {EPS_Z:.0f}")
print(f"oxide, silicon permittivity (rough): {EPS_OX}, {EPS_SI}")
print(f"gap, strip width, pitch: {GAP}, {WIDTH}, {PITCH} um")
print(f"film, oxide thickness: {FILM}, {OXIDE} um; voltage {VOLT} V")
print(f"stretch factor sqrt(eps_x/eps_z): {scale:.4f}")
print(f"geometric mean eps_g: {eps_g:.3f}")
print(f"image film thickness: {scale * FILM:.4f} um")
print(f"line-charge flux / (4 pi lambda): {flux / (4 * np.pi):.9f}")
print(f"thick crystal C, elliptic formula: {c_thick:.5f} (Gaussian)")
print(f"thick crystal C, direct anisotropic: {c_thick_direct:.5f}")
print(f"thick crystal C, strip-charge method: {c_thick_strip:.5f}")
print(f"film C, direct anisotropic: {c_direct:.5f} (Gaussian)")
print(f"film C, isotropic image: {c_map:.5f} (Gaussian)")
print(f"film C, isotropic image: {c_map * TO_PF_CM:.4f} pF/cm")
print(f"direct minus image, relative: {c_direct / c_map - 1:.1e}")
print(f"mesh shift, 24 to 48 cells: {percent(c_fine, c_coarse)}")
print(f"mesh shift, 48 to extrapolated: {percent(c_direct, c_fine)}")
print(f"basis shift, 12 to 16 functions: {c_map16 / c_map - 1:.1e}")
print(f"mid-gap E_x, direct: {ex_direct * VOLT * 0.01:.6f} MV/cm")
print(f"mid-gap E_x, image: {ex_map * VOLT * 0.01:.6f} MV/cm")
print(f"voltage / gap: {VOLT / GAP * 0.01:.6f} MV/cm")
print(f"E_z under strip, direct: {ez_direct * VOLT * 0.01:.4e} MV/cm")
print(f"E_z under strip, stretch*image: "
      f"{scale * ez_image * VOLT * 0.01:.4e} MV/cm")
print(f"E_z under strip, image unscaled: "
      f"{ez_image * VOLT * 0.01:.4e} MV/cm")
print("Error in C of other isotropic replacements:")
print(f"  arithmetic mean, scaled thickness: {percent(c_arith, c_map)}")
print(f"  eps_g, true thickness: {percent(c_unscaled, c_map)}")
print(f"  eps_x, true thickness: {percent(c_inplane, c_map)}")
print(f"Strong case eps_x, eps_z: {SX:.0f}, {SZ:.0f}; eps_g {s_g:.2f}")
print(f"  C direct, image: {strong:.4f}, {strong_map:.4f} (Gaussian)")
print(f"  arithmetic mean error: {percent(strong_arith, strong)}")
print(f"  true thickness error: {percent(strong_unscaled, strong)}")
print("Neglected effects, change of C:")
print(f"  metal {METAL} um thick: {percent(c_metal, c_fine)}")
print(f"  rib {RIB} um wide, etched {FILM / 2} um: {percent(c_rib, c_fine)}")
print(f"  free eps {FREE_X:.0f}, {FREE_Z:.0f}: {percent(c_free, c_map)}")
print(f"  ideal conductor for silicon (upper limit): {percent(c_cond, c_map)}")
print(f"silicon resistivity (rough): {RESISTIVITY * 100:.0f} ohm cm")
print(f"silicon dielectric relaxation frequency: {f_relax / 1e6:.1f} MHz")
print(f"(wave number * pitch)^2 at {FREQ / 1e9:.0f} GHz: {quasi:.4f}")
print(f"mean surface field, last 0.1 um of gap: "
      f"{edge * VOLT * 0.01:.4f} MV/cm")
print("OK")
```

Output:

```
film eps_x, eps_z (rough, clamped): 28, 44
oxide, silicon permittivity (rough): 3.9, 11.7
gap, strip width, pitch: 5.0, 10.0, 15.0 um
film, oxide thickness: 0.6, 4.7 um; voltage 5.0 V
stretch factor sqrt(eps_x/eps_z): 0.7977
geometric mean eps_g: 35.100
image film thickness: 0.4786 um
line-charge flux / (4 pi lambda): 1.000000000
thick crystal C, elliptic formula: 1.83749 (Gaussian)
thick crystal C, direct anisotropic: 1.83749
thick crystal C, strip-charge method: 1.83750
film C, direct anisotropic: 0.51862 (Gaussian)
film C, isotropic image: 0.51862 (Gaussian)
film C, isotropic image: 0.5770 pF/cm
direct minus image, relative: -9.3e-06
mesh shift, 24 to 48 cells: -0.04 %
mesh shift, 48 to extrapolated: -0.01 %
basis shift, 12 to 16 functions: 1.7e-08
mid-gap E_x, direct: 0.008358 MV/cm
mid-gap E_x, image: 0.008358 MV/cm
voltage / gap: 0.010000 MV/cm
E_z under strip, direct: 3.9744e-04 MV/cm
E_z under strip, stretch*image: 3.9741e-04 MV/cm
E_z under strip, image unscaled: 4.9818e-04 MV/cm
Error in C of other isotropic replacements:
  arithmetic mean, scaled thickness: +1.24 %
  eps_g, true thickness: +10.08 %
  eps_x, true thickness: -2.01 %
Strong case eps_x, eps_z: 1000, 50; eps_g 223.61
  C direct, image: 6.6719, 6.6719 (Gaussian)
  arithmetic mean error: +130.78 %
  true thickness error: -66.97 %
Neglected effects, change of C:
  metal 0.5 um thick: +1.69 %
  rib 1.5 um wide, etched 0.3 um: -21.02 %
  free eps 30, 85: +5.50 %
  ideal conductor for silicon (upper limit): +5.72 %
silicon resistivity (rough): 10000 ohm cm
silicon dielectric relaxation frequency: 15.4 MHz
(wave number * pitch)^2 at 40 GHz: 0.0070
mean surface field, last 0.1 um of gap: 0.0288 MV/cm
OK
```
